**Around-mean-field double counting tested in the Fock space of a d shell**

The program tests that the AMF potential $V_\sigma=UN_{-\sigma}+(U-J)(N_\sigma-N_\sigma/M)$ equals the orbital average of the Hartree–Fock self-energy. Here $M$ is the number of orbitals, $N_\sigma$ the number of electrons of spin $\sigma$, and $U$ and $J$ are averages of the interaction tensor. The tensor of a model d shell is built by angular quadrature, and the interaction is set up in the 1024-dimensional Fock space. The program asserts that the AMF energy is the expectation value in a uniform uncorrelated state and that the FLL energy is the average over determinants with fixed electron numbers. It also asserts that the high-frequency self-energy of an exactly diagonalized thermal state has Hartree–Fock form and that its orbital average is the AMF potential. The output shows the offset $V^{\rm AMF}-V^{\rm FLL}$ falling linearly from 1.6 eV for the empty shell to −1.6 eV for the full one, with zero at half filling. A d shell with weakened $e_g$ interactions and a filled $t_{2g}$ set leaves an average of 0.67 eV, which shows where the cancellation fails. A Kanamori $t_{2g}$ shell confirms the conversion of its parameters to $U$ and $J$.

## Numerical check

```python
"""
Around-mean-field (AMF) double counting for a correlated shell.
Result under test: the AMF potential
    V_s = U*N_(-s) + (U-J)*(N_s - N_s/M)
equals the orbital average of the Hartree-Fock self-energy, and differs
from the fully localized limit (FLL) by (U-J)*(1/2 - N_s/M).
M: number of orbitals; N_s: electrons of spin s; U, J: averages of the
interaction tensor v[a,b,c,d] = <ab|v|cd>. Energies are in eV.
"""
from math import factorial
import numpy as np
import scipy.sparse as sp
from scipy.special import lpmv


def real_harmonic(l, m, x, phi):
    k = abs(m)
    norm = np.sqrt((2*l + 1)/(4*np.pi)*factorial(l - k)/factorial(l + k))
    if m == 0:
        return norm*lpmv(0, l, x)
    trig = np.cos(k*phi) if m > 0 else np.sin(k*phi)
    return np.sqrt(2)*norm*lpmv(k, l, x)*trig


def coulomb_tensor(l, slater):
    """Full Coulomb tensor of an l shell by quadrature on the sphere."""
    x, wx = np.polynomial.legendre.leggauss(16)
    phi = 2*np.pi*np.arange(32)/32
    X, P = np.meshgrid(x, phi, indexing="ij")
    w = np.repeat(wx[:, None], 32, axis=1)*2*np.pi/32
    shell = np.array([real_harmonic(l, m, X, P) for m in range(-l, l + 1)])
    v = 0
    for k, F in slater.items():
        Yk = np.array([real_harmonic(k, q, X, P) for q in range(-k, k + 1)])
        g = np.einsum("qxp,axp,cxp,xp->qac", Yk, shell, shell, w)
        v = v + F*4*np.pi/(2*k + 1)*np.einsum("qac,qbd->abcd", g, g)
    v[np.abs(v) < 1e-12] = 0
    return v


def averages(v):
    M = len(v)
    direct, exchange = np.einsum("abab->", v), np.einsum("abba->", v)
    U = direct/M**2
    return U, U - (direct - exchange)/(M*(M - 1))


def hartree_fock(v, n_same, n_other):
    return (np.einsum("acbd,cd->ab", v, n_same + n_other)
            - np.einsum("acdb,cd->ab", v, n_same))


def v_amf(U, J, M, n_same, n_other):
    return U*n_other + (U - J)*(n_same - n_same/M)


def v_fll(U, J, n_same, n_other):
    return U*(n_same + n_other - 0.5) - J*(n_same - 0.5)


def e_amf(U, J, M, a, b):
    return U*a*b + 0.5*(U - J)*(a*a + b*b)*(M - 1)/M


def e_fll(U, J, a, b):
    return U*(a + b)*(a + b - 1)/2 - J/2*(a*(a - 1) + b*(b - 1))


# ---- interaction of the model d shell
F = {0: 4.0, 2: 7.0, 4: 4.2}
M = 5
v = coulomb_tensor(2, F)
U, J = averages(v)
assert abs(U - F[0]) < 1e-10 and abs(J - (F[2] + F[4])/14) < 1e-10
one = np.eye(M)
exchange_sum = U + (M - 1)*J
assert np.allclose(np.einsum("acad->cd", v), M*U*one, atol=1e-10)
assert np.allclose(np.einsum("acda->cd", v), exchange_sum*one, atol=1e-10)
print(f"F0, F2, F4 = {F[0]:.1f}, {F[2]:.1f}, {F[4]:.1f} eV")
print(f"averaged U = {U:.4f} eV, J = {J:.4f} eV, M = {M}")
print(f"exchange sum U+(M-1)J = {exchange_sum:.4f} eV")

# ---- Fock space: spin-orbital p = orbital + M*spin
lower = sp.csr_matrix([[0., 1.], [0., 0.]])
sign = sp.csr_matrix([[1., 0.], [0., -1.]])
c = []
for p in range(2*M):
    op = sp.identity(1, format="csr")
    for q in range(2*M):
        factor = sign if q < p else lower if q == p else sp.identity(2)
        op = sp.kron(op, factor, format="csr")
    c.append(op)
cd = [op.T.tocsr() for op in c]
pair = {(p, q): c[p] @ c[q] for p in range(2*M) for q in range(2*M)}
dim = 2**(2*M)
H_int = sp.csr_matrix((dim, dim))
for s in (0, M):
    for t in (0, M):
        for a, b, i, j in np.argwhere(v != 0):
            H_int = H_int + 0.5*v[a, b, i, j]*(
                pair[b + t, a + s].T @ pair[j + t, i + s])
H_int = H_int.tocsr()
diag_H = H_int.diagonal()
count = [sum((cd[p] @ c[p]).diagonal() for p in range(s, s + M))
         for s in (0, M)]
count = [np.rint(n) for n in count]


def uniform_weights(n_up, n_dn):
    """Uncorrelated state with equal occupation of all orbitals."""
    w = 1.0
    for n, k in zip((n_up, n_dn), count):
        w = w*np.power(n/M, k)*np.power(1 - n/M, M - k)
    return w


def uniform_energy(n_up, n_dn):
    return np.sum(uniform_weights(n_up, n_dn)*diag_H)


# ---- FLL energy as the average over determinants of fixed N_up, N_dn
sector = np.zeros((M + 1, M + 1))
for a in range(M + 1):
    for b in range(M + 1):
        mask = (count[0] == a) & (count[1] == b)
        sector[a, b] = diag_H[mask].mean()
        assert abs(sector[a, b] - e_fll(U, J, a, b)) < 1e-8

# ---- AMF energy, variance relation and a spin-polarized potential
for a, b in [(0.7, 3.1), (2.5, 2.5), (4.6, 3.3)]:
    w = uniform_weights(a, b)
    E = np.sum(w*diag_H)
    var = sum(np.sum(w*k**2) - np.sum(w*k)**2 for k in count)
    assert abs(E - e_amf(U, J, M, a, b)) < 1e-8
    assert abs(E - e_fll(U, J, a, b) - 0.5*(U - J)*var) < 1e-8
    slope = (uniform_energy(a + .1, b) - uniform_energy(a - .1, b))/0.2
    assert abs(slope - v_amf(U, J, M, a, b)) < 1e-7

# ---- filling table, N_up = N_dn = N/2
rng = np.random.default_rng(3)
print("paramagnetic shell, all energies in eV")
print(" N  V_AMF   V_FLL   V_AMF-V_FLL  E_AMF-E_FLL")
for N in range(2*M + 1):
    h = N/2
    va, vf = v_amf(U, J, M, h, h), v_fll(U, J, h, h)
    numeric = (uniform_energy(h + .1, h) - uniform_energy(h - .1, h))/0.2
    assert abs(numeric - va) < 1e-7
    # unequal orbital occupations with the same total
    r = rng.normal(size=(M, M))
    r = r + r.T
    r -= np.trace(r)/M*one
    r *= min(h/M, 1 - h/M)/np.abs(np.linalg.eigvalsh(r)).max()
    n = h/M*one + r
    assert abs(np.trace(hartree_fock(v, n, n))/M - va) < 1e-9
    if N % 2 == 0 and 0 < N < 2*M:
        k = N//2
        local = (sector[k + 1, k] - sector[k - 1, k])/2
        assert abs(numeric - local - (U - J)*(0.5 - h/M)) < 1e-7
    de = e_amf(U, J, M, h, h) - e_fll(U, J, h, h)
    print(f"{N:2d} {va:7.3f} {vf:7.3f} {va - vf:10.3f} {de:12.3f}")

# ---- sensitivity to a mismatch of the total occupation
u7, u8 = 0.7*one, 0.8*one
dVdN = (np.trace(hartree_fock(v, u8, u8))
        - np.trace(hartree_fock(v, u7, u7)))/M
assert abs(dVdN - (U - exchange_sum/(2*M))) < 1e-9
print(f"dV_AMF/dN = {dVdN:.4f} eV per electron")

# ---- exact thermal state of the shell with crystal and spin fields
levels = np.array([-0.4, -0.1, 0.5, -0.1, 0.3])
mixing, field, mu, kT = 0.2, 0.3, 25.4, 0.5
h1 = np.diag(levels)
h1[0, 1] = h1[1, 0] = mixing
H = H_int.copy()
for s, shift in ((0, -field), (M, field)):
    hs = h1 + (shift - mu)*one
    for a, b in np.argwhere(hs != 0):
        H = H + hs[a, b]*(cd[a + s] @ c[b + s])
energy, vec = np.linalg.eigh(H.toarray())
boltz = np.exp(-(energy - energy[0])/kT)
boltz /= boltz.sum()
rho = (vec*boltz) @ vec.T


def expect(op):
    return op.multiply(rho).sum()


dens, sigma_inf = [], []
for s in (0, M):
    dens.append(np.array([[expect(cd[a + s] @ c[b + s])
                           for b in range(M)] for a in range(M)]))
    S = np.zeros((M, M))
    for a in range(M):
        K = c[a + s] @ H_int - H_int @ c[a + s]
        for b in range(M):
            S[a, b] = expect(K @ cd[b + s] + cd[b + s] @ K)
    sigma_inf.append(S)
Ns = [np.trace(n) for n in dens]
print("thermal state; orbital order xy, yz, z2, xz, x2-y2")
print("levels (eV):", " ".join(f"{e:.1f}" for e in levels))
print(f"xy-yz mixing = {mixing:.1f} eV, spin field = -/+{field:.1f} eV")
print(f"mu = {mu:.1f} eV, kT = {kT:.1f} eV")
print(f"N_up = {Ns[0]:.4f}, N_dn = {Ns[1]:.4f}, N = {sum(Ns):.4f}")
mean = []
for s, name in ((0, "up"), (1, "dn")):
    S = sigma_inf[s]
    assert np.allclose(S, hartree_fock(v, dens[s], dens[1 - s]), atol=1e-7)
    avg = np.trace(S)/M
    mean.append(avg)
    va = v_amf(U, J, M, Ns[s], Ns[1 - s])
    vf = v_fll(U, J, Ns[s], Ns[1 - s])
    assert abs(avg - va) < 1e-7
    assert abs(avg - vf - (U - J)*(0.5 - Ns[s]/M)) < 1e-7
    rest = np.diag(S) - va
    assert np.abs(rest).max() > 1e-3
    occ = np.diag(dens[s])
    print(f"{name}: occupations", " ".join(f"{x:.3f}" for x in occ))
    print(f"{name}: mean of exact Sigma(inf) = {avg:.4f} eV")
    print(f"{name}: V_AMF = {va:.4f} eV, V_FLL = {vf:.4f} eV")
    print(f"{name}: mean left by FLL = {avg - vf:.4f} eV")
    print(f"{name}: diagonal left by AMF (eV)",
          " ".join(f"{x:.3f}" for x in rest))
split = mean[0] - mean[1]
assert abs(split + (Ns[0] - Ns[1])*exchange_sum/M) < 1e-7
half = sum(Ns)/2
assert abs(sum(mean)/2 - v_amf(U, J, M, half, half)) < 1e-7
print(f"[U+(M-1)J]/M = {exchange_sum/M:.4f} eV")
print(f"up-dn splitting of mean Sigma(inf) = {split:.4f} eV")
print(f"spin-averaged V_AMF = {v_amf(U, J, M, half, half):.4f} eV")

# ---- reducible shell: weaker interaction in the eg orbitals
scale = np.ones(M)
scale[[2, 4]] = 0.95
vr = np.einsum("abcd,a,b,c,d->abcd", v, scale, scale, scale, scale)
Ur, Jr = averages(vr)
target = v_amf(Ur, Jr, M, 3.0, 3.0)
uniform = 0.6*one
t2g_full = np.diag([1., 1., 0., 1., 0.])
res_u = np.trace(hartree_fock(vr, uniform, uniform))/M - target
res_t = np.trace(hartree_fock(vr, t2g_full, t2g_full))/M - target
assert abs(res_u) < 1e-9 and abs(res_t) > 1e-2
print(f"reducible d shell, factor {scale[2]:.2f} per eg index, N = 6")
print(f"its averaged U = {Ur:.4f} eV, J = {Jr:.4f} eV")
print(f"mean Sigma_HF - V_AMF, uniform: {abs(res_u):.4f} eV")
print(f"mean Sigma_HF - V_AMF, t2g full: {res_t:.4f} eV")

# ---- Kanamori interaction of a t2g shell
UK, JK = 4.0, 0.6
vk = np.zeros((3, 3, 3, 3))
for a in range(3):
    for b in range(3):
        if a == b:
            vk[a, a, a, a] = UK
        else:
            vk[a, b, a, b] = UK - 2*JK
            vk[a, b, b, a] = vk[a, a, b, b] = JK
Ut, Jt = averages(vk)
assert abs(Ut - (UK - 4*JK/3)) < 1e-12 and abs(Jt - 5*JK/3) < 1e-12
n_a, n_b = np.diag([0.9, 0.4, 0.1]), np.diag([0.2, 0.7, 0.3])
avg = np.trace(hartree_fock(vk, n_a, n_b))/3
assert abs(avg - v_amf(Ut, Jt, 3, np.trace(n_a), np.trace(n_b))) < 1e-10
off = avg - v_fll(Ut, Jt, np.trace(n_a), np.trace(n_b))
assert abs(off - (UK - 3*JK)*(0.5 - np.trace(n_a)/3)) < 1e-10
print(f"Kanamori t2g: U_K = {UK:.1f} eV, J_K = {JK:.1f} eV")
print(f"Kanamori t2g: averaged U = {Ut:.4f} eV, J = {Jt:.4f} eV")
print(f"Kanamori t2g: U_K-3J_K = {UK - 3*JK:.4f} eV")
print("all tests passed")
```

It prints:

```
F0, F2, F4 = 4.0, 7.0, 4.2 eV
averaged U = 4.0000 eV, J = 0.8000 eV, M = 5
exchange sum U+(M-1)J = 7.2000 eV
paramagnetic shell, all energies in eV
 N  V_AMF   V_FLL   V_AMF-V_FLL  E_AMF-E_FLL
 0   0.000  -1.600      1.600        0.000
 1   3.280   2.000      1.280        1.440
 2   6.560   5.600      0.960        2.560
 3   9.840   9.200      0.640        3.360
 4  13.120  12.800      0.320        3.840
 5  16.400  16.400      0.000        4.000
 6  19.680  20.000     -0.320        3.840
 7  22.960  23.600     -0.640        3.360
 8  26.240  27.200     -0.960        2.560
 9  29.520  30.800     -1.280        1.440
10  32.800  34.400     -1.600        0.000
dV_AMF/dN = 3.2800 eV per electron
thermal state; orbital order xy, yz, z2, xz, x2-y2
levels (eV): -0.4 -0.1 0.5 -0.1 0.3
xy-yz mixing = 0.2 eV, spin field = -/+0.3 eV
mu = 25.4 eV, kT = 0.5 eV
N_up = 4.5685, N_dn = 2.4877, N = 7.0562
up: occupations 0.948 0.930 0.878 0.931 0.882
up: mean of exact Sigma(inf) = 21.6461 eV
up: V_AMF = 21.6461 eV, V_FLL = 22.9699 eV
up: mean left by FLL = -1.3238 eV
up: diagonal left by AMF (eV) 0.048 -0.039 -0.038 -0.034 0.063
dn: occupations 0.689 0.579 0.312 0.587 0.321
dn: mean of exact Sigma(inf) = 24.6425 eV
dn: V_AMF = 24.6425 eV, V_FLL = 24.6346 eV
dn: mean left by FLL = 0.0079 eV
dn: diagonal left by AMF (eV) -0.652 -0.351 0.627 -0.369 0.745
[U+(M-1)J]/M = 1.4400 eV
up-dn splitting of mean Sigma(inf) = -2.9964 eV
spin-averaged V_AMF = 23.1443 eV
reducible d shell, factor 0.95 per eg index, N = 6
its averaged U = 3.6944 eV, J = 0.7414 eV
mean Sigma_HF - V_AMF, uniform: 0.0000 eV
mean Sigma_HF - V_AMF, t2g full: 0.6660 eV
Kanamori t2g: U_K = 4.0 eV, J_K = 0.6 eV
Kanamori t2g: averaged U = 3.2000 eV, J = 1.0000 eV
Kanamori t2g: U_K-3J_K = 2.2000 eV
all tests passed
```
